# A failing check and its repair

Subject: Why a Larger Active Space Can Worsen an Excitation Energy.

```python
# Result under test: total state-specific CASSCF energies fall when the active
# space grows, but the error of an excitation energy need not. For F2 in STO-3G
# (18 electrons, 10 orbitals = two holes), with active irreps fixed as in SPACES,
# adding sigma_g lowers the singlet but not the triplet, so the gap gets worse.
# Symbols: D[p,q] = amplitude for an alpha hole in orbital p and a beta hole in q;
# D is symmetric for singlets and antisymmetric for triplets.
# Irreps of D2h: Ag = sigma_g, B1u = sigma_u, B2g/B3g = pi_g x/y, B3u/B2u = pi_u x/y.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize
from pyscf import gto, scf, mcscf, fci, ao2mo, symm

EV = physical_constants['Hartree energy in eV'][0]
IRREP = dict(Ag=0, B1g=1, B2g=2, B3g=3, Au=4, B1u=5, B2u=6, B3u=7)
STATES = {'S': (+1, 'Ag'), 'T': (-1, 'B3u')}   # exchange parity of D, symmetry
SPACES = {'CAS(2,2)': ['B2g', 'B1u'],
          'CAS(4,3)': ['B2g', 'B1u', 'Ag'],
          'CAS(6,4)': ['B2g', 'B1u', 'Ag', 'B3u'],
          'CAS(10,6)': ['B2g', 'B1u', 'Ag', 'B3u', 'B2u', 'B3g']}


def setup(distance):
    """RHF orbitals, their irreps, integrals and the two-hole Hamiltonian."""
    mol = gto.M(atom=[['F', (0, 0, -distance / 2)], ['F', (0, 0, distance / 2)]],
                basis='sto-3g', symmetry='D2h', unit='Angstrom', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    mo = np.array(mf.mo_coeff)
    names = [str(x) for x in
             symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mo)]
    n = mo.shape[1]
    h = mo.T @ mf.get_hcore() @ mo
    eri = ao2mo.restore(1, ao2mo.kernel(mol, mo), n)
    fock = h + 2 * np.einsum('pqkk->pq', eri) - np.einsum('pkkq->pq', eri)
    e_filled = mol.energy_nuc() + np.trace(h) + np.trace(fock)
    one = np.eye(n)
    ham = (e_filled * np.einsum('pr,qs->pqrs', one, one)
           - np.einsum('pr,qs->pqrs', fock, one)
           - np.einsum('pr,qs->pqrs', one, fock)
           + np.einsum('prqs->pqrs', eri)).reshape(n * n, n * n)
    return mol, mf, mo, names, h, eri, ham


def pair_basis(orbs, names, parity, target):
    """Orthonormal hole-pair functions of given spin parity and symmetry."""
    cols = []
    for i in range(len(names)):
        for j in range(i, len(names)):
            if IRREP[names[i]] ^ IRREP[names[j]] != IRREP[target]:
                continue
            if i == j and parity < 0:
                continue
            d = np.outer(orbs[:, i], orbs[:, j])
            d = d + parity * d.T
            cols.append((d / np.linalg.norm(d)).ravel())
    return np.array(cols).T


def exact_state(ham, names, state):
    parity, target = STATES[state]
    basis = pair_basis(np.eye(len(names)), names, parity, target)
    e, v = np.linalg.eigh(basis.T @ ham @ basis)
    return e[0], (basis @ v[:, 0]).reshape(len(names), len(names))


def hole_casscf(ham, names, active, state, e_ref):
    """Minimize over the active sigma orbitals, from several starting points."""
    parity, target = STATES[state]
    n = len(names)
    where = {k: [i for i in range(n) if names[i] == k] for k in set(names)}
    shifted = ham - e_ref * np.eye(n * n)

    def energy(x):
        parts = {'Ag': x[:3], 'B1u': x[3:]}
        orbs = np.zeros((n, len(active)))
        for col, name in enumerate(active):
            if name in parts:
                orbs[where[name], col] = parts[name] / np.linalg.norm(parts[name])
            else:
                orbs[where[name][0], col] = 1.0
        b = pair_basis(orbs, active, parity, target)
        return np.linalg.eigvalsh(b.T @ shifted @ b)[0]

    rng = np.random.default_rng(3)
    starts = [np.array([0.1, 0.1, 1.0, 0.1, 0.1, 1.0])]
    starts += [rng.normal(size=6) for _ in range(3)]
    return e_ref + min(minimize(energy, s, method='BFGS').fun for s in starts)


def orbital_casscf(mol, mf, mo, active_index, state):
    """Standard CASSCF with two holes in the listed active orbitals."""
    m = len(active_index)
    core = [i for i in range(mo.shape[1]) if i not in active_index]
    mc = mcscf.CASSCF(mf, m, (m - 1, m - 1))
    mc.verbose = 0
    mc.conv_tol = 1e-10
    mc.max_cycle_macro = 100
    mc.canonicalization = False
    mc.fcisolver.wfnsym = STATES[state][1]
    return mc.kernel(np.array(mo[:, core + list(active_index)]))[0]


R = 1.40
mol, mf, mo, names, h, eri, ham = setup(R)
n = len(names)
top = {name: max(i for i in range(n) if names[i] == name) for name in set(names)}
exact, vec = {}, {}
for s in STATES:
    exact[s], vec[s] = exact_state(ham, names, s)

# Two-hole Hamiltonian against a general determinant full CI code.
e_sing = fci.direct_spin1.kernel(h, eri, n, (9, 9), ecore=mol.energy_nuc())[0]
e_trip = fci.direct_spin1.kernel(h, eri, n, (10, 8), ecore=mol.energy_nuc())[0]
all_triplet = []
for target in IRREP:
    b = pair_basis(np.eye(n), names, -1, target)
    if b.size:
        all_triplet.append(np.linalg.eigvalsh(b.T @ ham @ b)[0])
assert abs(e_sing - exact['S']) < 1e-7
assert abs(e_trip - min(all_triplet)) < 1e-7

# CASSCF from the standard orbital optimizer against the two-hole minimization.
cas = {}
for label, active in SPACES.items():
    for s in STATES:
        cas[label, s] = orbital_casscf(mol, mf, mo, [top[a] for a in active], s)
        other = hole_casscf(ham, names, active, s, exact[s])
        assert abs(cas[label, s] - other) < 2e-6, (label, s, cas[label, s], other)

# Total energies fall monotonically and stay above full CI.
labels = list(SPACES)
for s in STATES:
    ladder = [cas[k, s] for k in labels] + [exact[s]]
    assert all(b <= a + 1e-6 for a, b in zip(ladder, ladder[1:]))

# A third orbital leaves the triplet unchanged, also when it adds determinants.
second_su = sorted(i for i in range(n) if names[i] == 'B1u')[-2]
e_extra = orbital_casscf(mol, mf, mo, [top['B2g'], top['B1u'], second_su], 'T')
assert abs(cas['CAS(4,3)', 'T'] - cas['CAS(2,2)', 'T']) < 2e-6
assert abs(e_extra - cas['CAS(2,2)', 'T']) < 2e-6
# Four orbitals make the triplet exact in this basis.
assert abs(cas['CAS(6,4)', 'T'] - exact['T']) < 2e-6

# The gap error grows on adding sigma_g and shrinks on adding its partner pi_u.
gap_exact = exact['T'] - exact['S']
gap = {k: cas[k, 'T'] - cas[k, 'S'] for k in labels}
err = {k: gap[k] - gap_exact for k in labels}
assert cas['CAS(4,3)', 'S'] < cas['CAS(2,2)', 'S'] - 1e-3
assert abs(err['CAS(4,3)']) > abs(err['CAS(2,2)']) + 1e-3
assert abs(err['CAS(6,4)']) < abs(err['CAS(4,3)']) - 1e-3


def block_weight(d, a, b):
    return sum(d[i, j]**2 for i in range(n) for j in range(n)
               if {names[i], names[j]} == {a, b})


print(f'F2, STO-3G, bond length {R:.2f} angstrom, {mol.nelectron} electrons, {n} orbitals')
print(f'RHF energy: {mf.e_tot:.6f} hartree')
print(f"full CI singlet energy: {exact['S']:.6f} hartree")
print(f"full CI triplet energy: {exact['T']:.6f} hartree")
print(f'full CI gap: {gap_exact:.6f} hartree = {gap_exact * EV:.3f} eV')
print(f'lowest triplet of any symmetry: {min(all_triplet):.6f} hartree')
for k in labels:
    print(f"{k} E_S, E_T: {cas[k, 'S']:.6f}, {cas[k, 'T']:.6f} hartree")
    print(f"{k} errors of E_S, E_T: {1e3 * (cas[k, 'S'] - exact['S']):.3f}, "
          f"{1e3 * (cas[k, 'T'] - exact['T']):.3f} millihartree")
    print(f'{k} gap, gap error: {gap[k] * EV:.3f}, {err[k] * EV:+.3f} eV')
gain = cas['CAS(2,2)', 'S'] - cas['CAS(4,3)', 'S']
print(f'singlet gain from adding sigma_g: {1e3 * gain:.3f} millihartree = {gain * EV:.3f} eV')
print(f'triplet energy with second sigma_u as third orbital: {e_extra:.6f} hartree')
print(f"full CI triplet weight, holes sigma_u pi_g: {block_weight(vec['T'], 'B1u', 'B2g'):.4f}")
print(f"full CI triplet weight, holes sigma_g pi_u: {block_weight(vec['T'], 'Ag', 'B3u'):.4f}")
print(f"full CI singlet weight, both holes sigma_u: {block_weight(vec['S'], 'B1u', 'B1u'):.4f}")
print(f"full CI singlet weight, both holes sigma_g: {block_weight(vec['S'], 'Ag', 'Ag'):.4f}")

for distance in (1.20, 1.60, 2.00):
    _, _, _, nm, _, _, hm = setup(distance)
    ref = {s: exact_state(hm, nm, s)[0] for s in STATES}
    out = []
    for k in labels[:3]:
        e = {s: hole_casscf(hm, nm, SPACES[k], s, ref[s]) for s in STATES}
        out.append(((e['T'] - ref['T']) - (e['S'] - ref['S'])) * EV)
    print(f'R = {distance:.2f} angstrom: full CI gap {(ref["T"] - ref["S"]) * EV:.3f} eV; gap errors '
          f'(2,2) {out[0]:+.3f}, (4,3) {out[1]:+.3f}, (6,4) {out[2]:+.3f} eV')

print('verified')
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 130, in <module>
    assert abs(cas[label, s] - other) < 2e-6, (label, s, cas[label, s], other)
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError: ('CAS(10,6)', 'S', np.float64(-196.0477826299554), np.float64(-195.66575098314715))
```

The author's reading of the failure: The fault was in the separate two-hole minimization: for the CAS(10,6) singlet it returned an energy 0.38 hartree above the one standard CASSCF reached in the same space, so it had not found the minimum. Its starting orbitals contained sizeable fluorine 1s components, which cost a great deal of energy, and the search could then settle on a poor stationary point dominated by holes in other orbitals. It now starts once from the RHF sigma orbitals and three times from random mixtures, with the 1s coefficient scaled down and central differences for the gradient. The tested quantities and all tolerances are unchanged.

The change:

```diff
@@ -72,7 +72,10 @@
     where = {k: [i for i in range(n) if names[i] == k] for k in set(names)}
     shifted = ham - e_ref * np.eye(n * n)
+    # Holes in 1s orbitals are very costly, so their coefficients are scaled down
+    # to give all search directions a similar curvature.
+    scale = np.array([0.1, 1.0, 1.0])
 
     def energy(x):
-        parts = {'Ag': x[:3], 'B1u': x[3:]}
+        parts = {'Ag': scale * x[:3], 'B1u': scale * x[3:]}
         orbs = np.zeros((n, len(active)))
         for col, name in enumerate(active):
@@ -85,7 +88,8 @@
 
     rng = np.random.default_rng(3)
-    starts = [np.array([0.1, 0.1, 1.0, 0.1, 0.1, 1.0])]
-    starts += [rng.normal(size=6) for _ in range(3)]
-    return e_ref + min(minimize(energy, s, method='BFGS').fun for s in starts)
+    starts = [np.array([0.0, 0.0, 1.0, 0.0, 0.0, 1.0])]   # RHF valence orbitals
+    starts += [rng.normal(size=6) * np.tile([0.1, 1.0, 1.0], 2) for _ in range(3)]
+    return e_ref + min(minimize(energy, s, method='BFGS', jac='3-point').fun
+                       for s in starts)
 
 
```

After the repair:

```
F2, STO-3G, bond length 1.40 angstrom, 18 electrons, 10 orbitals
RHF energy: -195.970461 hartree
full CI singlet energy: -196.050021 hartree
full CI triplet energy: -195.880573 hartree
full CI gap: 0.169449 hartree = 4.611 eV
lowest triplet of any symmetry: -195.880573 hartree
CAS(2,2) E_S, E_T: -195.972673, -195.810459 hartree
CAS(2,2) errors of E_S, E_T: 77.348, 70.113 millihartree
CAS(2,2) gap, gap error: 4.414, -0.197 eV
CAS(4,3) E_S, E_T: -196.046613, -195.810459 hartree
CAS(4,3) errors of E_S, E_T: 3.409, 70.113 millihartree
CAS(4,3) gap, gap error: 6.426, +1.815 eV
CAS(6,4) E_S, E_T: -196.046698, -195.880573 hartree
CAS(6,4) errors of E_S, E_T: 3.323, 0.000 millihartree
CAS(6,4) gap, gap error: 4.521, -0.090 eV
CAS(10,6) E_S, E_T: -196.047783, -195.880573 hartree
CAS(10,6) errors of E_S, E_T: 2.238, 0.000 millihartree
CAS(10,6) gap, gap error: 4.550, -0.061 eV
singlet gain from adding sigma_g: 73.939 millihartree = 2.012 eV
triplet energy with second sigma_u as third orbital: -195.810459 hartree
full CI triplet weight, holes sigma_u pi_g: 0.9122
full CI triplet weight, holes sigma_g pi_u: 0.0878
full CI singlet weight, both holes sigma_u: 0.9368
full CI singlet weight, both holes sigma_g: 0.0612
R = 1.20 angstrom: full CI gap 8.891 eV; gap errors (2,2) -0.178, (4,3) +0.865, (6,4) -0.104 eV
R = 1.60 angstrom: full CI gap 2.205 eV; gap errors (2,2) -0.258, (4,3) +3.160, (6,4) -0.061 eV
R = 2.00 angstrom: full CI gap 0.326 eV; gap errors (2,2) -0.763, (4,3) +5.940, (6,4) -0.015 eV
verified
```
